# Pauli Rejection on a k-Space Grid: Stationary State and Bias: a numerical check

```python
"""Pauli rejection on a k-space grid for a two-dimensional electron gas.

Result under test: accepting a move with probability max(0, 1-n/M), with n
the other electrons in the target cell and M its number of states, gives
for integer M a canonical Fermi gas with cell factors z = average of exp(-E/kT).
Its mean energy per electron differs from Fermi-Dirac, to leading order, by
  cell part:   -(hbar^2 D^2/(12 m kT)) * (E_F/f(0) - kT)
  number part: -(kT/(2N)) * (1 - y/(exp(y)-1)),  y = E_F/kT,
where D is the cell side, N the electron number, f(0)=1-exp(-y).
Energies are in eV, wave numbers in 1/angstrom, time in 1/Gamma, with Gamma
the proposal rate per electron. Spin is pooled in the cell capacity M.
"""
from itertools import combinations, product
from math import ceil, exp, log, pi, sqrt
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(2718)
MASS_RATIO = 0.2
E_F = 0.05
KT = 0.025
WINDOW = 0.075
ALPHA = const.hbar**2 / (2 * MASS_RATIO * const.m_e) / const.e * 1e20
K_F = sqrt(E_F / ALPHA)
REACH = 4.0


def bose(x):
    """Emission (x>0) and absorption (x<0) factor of the boson bath."""
    x = np.asarray(x, dtype=float) + 1e-300
    return x / (-np.expm1(-x))


def cell_width(number, capacity):
    return K_F * sqrt(pi * capacity / number)


def count_weights(capacity):
    weights = [1.0]
    for n in range(1, ceil(capacity) + 1):
        weights.append(weights[-1] * (capacity - n + 1) / n)
    return np.array(weights)


def fermi_energy_mean(kt):
    """Mean energy per electron of the continuous Fermi-Dirac gas."""
    mu = kt * log(np.expm1(E_F / kt))
    def integrand(e):
        return e / (exp((e - mu) / kt) + 1)
    top = mu + 45 * kt
    value = quad(integrand, 0, top, points=[max(mu, kt)],
                 epsabs=1e-14, epsrel=1e-12, limit=200)[0]
    return value / E_F


def cell_bias(width, kt):
    f_zero = -np.expm1(-E_F / kt)
    return -ALPHA * width**2 / (6 * kt) * (E_F / f_zero - kt)


def number_bias(number, kt):
    y = E_F / kt
    return -kt / (2 * number) * (1 - y / np.expm1(y))


def cell_model(number, capacity, kt=KT, canonical=True):
    """Finite-cell stationary state; one quadrant stands for four."""
    width = cell_width(number, capacity)
    side = ceil(REACH * K_F / width)
    nodes, weights = np.polynomial.legendre.leggauss(12)
    k = (np.arange(side)[:, None] + 0.5 * (nodes + 1)) * width
    factor = np.exp(-ALPHA * k**2 / kt)
    a = factor @ weights / 2
    b = (ALPHA * k**2 * factor) @ weights / 2
    z = np.outer(a, a).ravel()
    energy = (np.outer(a, b) + np.outer(b, a)).ravel() / z
    w = count_weights(capacity)
    poly = w[::-1]
    slope = (np.arange(len(w)) * w)[::-1]

    def mean_count(s):
        return np.polyval(slope, s) / np.polyval(poly, s)

    def excess(log_fugacity):
        return 4 * mean_count(np.exp(log_fugacity) * z).sum() - number

    s0 = np.exp(brentq(excess, -10, 20, xtol=1e-13)) * z
    counts = mean_count(s0)
    if canonical:
        log0 = np.log(np.polyval(poly, s0)).sum()
        total = np.zeros(len(z), dtype=complex)
        norm = 0j
        for angle in (np.arange(128) + 0.5) * 2 * pi / 256:
            s = s0 * np.exp(1j * angle)
            logs = np.log(np.polyval(poly, s)).sum() - log0
            weight = np.exp(4 * logs - 1j * number * angle)
            total += weight * mean_count(s)
            norm += weight
        counts = total.real / norm.real
    return SimpleNamespace(width=width, side=side, z=z, counts=counts,
                           energy=4 * (counts * energy).sum() / number)


def small_chain(levels, capacity, number):
    """Stationary probabilities from the generator of the jump process."""
    states = [s for s in product(range(ceil(capacity) + 1),
                                 repeat=len(levels)) if sum(s) == number]
    index = {s: i for i, s in enumerate(states)}
    generator = np.zeros((len(states), len(states)))
    for s in states:
        for i in range(len(levels)):
            for j in range(len(levels)):
                vacancy = max(0.0, 1 - s[j] / capacity)
                if i == j or s[i] == 0 or vacancy == 0:
                    continue
                target = list(s)
                target[i] -= 1
                target[j] += 1
                rate = s[i] * vacancy * float(
                    bose((levels[i] - levels[j]) / KT))
                generator[index[tuple(target)], index[s]] += rate
                generator[index[s], index[s]] -= rate
    matrix = np.vstack([generator, np.ones(len(states))])
    right = np.append(np.zeros(len(states)), 1.0)
    return np.array(states), np.linalg.lstsq(matrix, right, rcond=None)[0]


def simulate(number, capacity, replicas, sweeps, burn, live=True):
    """Independent ensembles advanced together, one proposal in each."""
    width = cell_width(number, capacity)
    half = ceil(REACH * K_F / width)
    side = 2 * half
    cells = side * side
    axis = (np.arange(side) - half + 0.5) * width
    centre = ALPHA * (axis[:, None]**2 + axis**2).ravel()
    ring = np.flatnonzero((centre > E_F) & (centre < 3 * E_F))
    places = np.repeat(ring, ceil(capacity))
    assert len(places) >= number
    start = np.array([rng.permutation(places)[:number]
                      for _ in range(replicas)])
    kx = (start // side - half + rng.random(start.shape)) * width
    ky = (start % side - half + rng.random(start.shape)) * width
    energy = (ALPHA * (kx**2 + ky**2)).ravel()
    initial = energy.copy()
    base = np.arange(replicas) * cells
    home = (start + base[:, None]).ravel()
    count = np.bincount(home, minlength=replicas * cells)
    offset = np.arange(replicas) * number
    top = ALPHA * (half * width)**2 * (1 - 1e-9)
    scale = 1 / (sqrt(ALPHA) * width)
    trace = [energy.mean()]
    replica_sum = np.zeros(replicas)
    count_sum = np.zeros(cells)
    low_sum = 0.0
    largest = count.max()
    shape = (number, replicas)
    for sweep in range(sweeps):
        table = count if live else count.copy()
        who = rng.integers(number, size=shape) + offset
        jump = rng.uniform(-WINDOW, WINDOW, shape)
        bath = rng.random(shape) < bose(-jump / KT) / bose(WINDOW / KT)
        phase = 2 * pi * rng.random(shape)
        ux, uy = scale * np.cos(phase), scale * np.sin(phase)
        luck = capacity * rng.random(shape)
        for step in range(number):
            r = np.flatnonzero(bath[step])
            slot = who[step][r]
            new = energy[slot] + jump[step][r]
            bounded = np.minimum(np.maximum(new, 0), top)
            root = np.sqrt(bounded)
            ix = np.floor(root * ux[step][r]).astype(np.int64) + half
            iy = np.floor(root * uy[step][r]).astype(np.int64) + half
            cell = ix * side + iy + base[r]
            others = table[cell] - (cell == home[slot])
            go = (luck[step][r] >= others) & (bounded == new)
            slot, cell = slot[go], cell[go]
            count[home[slot]] -= 1
            count[cell] += 1
            home[slot] = cell
            energy[slot] = new[go]
        trace.append(energy.mean())
        largest = max(largest, count.max())
        if sweep >= burn:
            replica_sum += energy.reshape(replicas, number).mean(axis=1)
            count_sum += count.reshape(replicas, cells).sum(axis=0)
            low_sum += (energy < 0.1 * E_F).mean() / 0.1
    kept = max(1, sweeps - burn)
    grid = (count_sum / (kept * replicas)).reshape(side, side)
    quadrant = (grid[half:, half:] + grid[half:, :half][:, ::-1]
                + grid[:half, half:][::-1]
                + grid[:half, :half][::-1, ::-1]) / 4
    averages = replica_sum / kept
    return SimpleNamespace(trace=np.array(trace), initial=initial,
                           energy=averages.mean(), largest=largest,
                           error=averages.std(ddof=1) / sqrt(replicas),
                           counts=quadrant.ravel(), low=low_sum / kept)


def boltzmann_transient(initial, times):
    """Direct integration of the isotropic Boltzmann equation."""
    h = 0.0025
    bins = 240
    hist = np.histogram(initial, bins=bins, range=(0, bins * h))[0]
    assert hist.sum() == len(initial)
    f0 = hist / len(initial) * E_F / h
    grid = (np.arange(bins) + 0.5) * h
    gap = np.arange(bins)[:, None] - np.arange(bins)
    reach = round(WINDOW / h)
    band = (abs(gap) < reach) + 0.5 * (abs(gap) == reach)
    rate = band * h / (2 * WINDOW) * bose(gap * h / KT)
    rate /= bose(WINDOW / KT)

    def change(_, f):
        return (rate.T @ f) * (1 - f) - f * (rate @ (1 - f))

    result = solve_ivp(change, (0, times[-1]), f0, t_eval=times,
                       rtol=1e-7, atol=1e-10)
    assert result.success
    return grid @ result.y * h / E_F


# The rejection chain against an explicit list of fermion configurations.
levels = np.array([0.0, 0.02, 0.05])
states, probability = small_chain(levels, 2, 3)
single = np.repeat(np.arange(3), 2)
fermions = np.zeros(3)
partition = 0.0
for chosen in combinations(range(6), 3):
    which = single[list(chosen)]
    weight = exp(-levels[which].sum() / KT)
    fermions += weight * np.bincount(which, minlength=3)
    partition += weight
chain_error = np.max(abs(probability @ states - fermions / partition))
assert chain_error < 1e-10

# A non-integer capacity admits one electron too many.
states, probability = small_chain(levels, 2.5, 4)
w = count_weights(2.5)
weights = np.prod(w[states], axis=1) * np.exp(-states @ levels / KT)
assert np.allclose(probability, weights / weights.sum(), atol=1e-10)
overfull = probability[(states > 2.5).any(axis=1)].sum()
assert overfull > 0.01

# Leading bias formulas against finite-cell sums at two degeneracies.
bias_checks = []
for kt in (KT, E_F / 6):
    fine = cell_model(6400, 1, kt, canonical=False)
    ratio_cell = (fine.energy - fermi_energy_mean(kt)) / cell_bias(
        fine.width, kt)
    fixed = cell_model(1600, 1, kt)
    free = cell_model(1600, 1, kt, canonical=False)
    ratio_number = (fixed.energy - free.energy) / number_bias(1600, kt)
    # Remaining terms are of higher order in cell area and 1/N.
    assert abs(ratio_cell - 1) < 0.03
    assert abs(ratio_number - 1) < 0.06
    bias_checks.append((E_F / kt, ratio_cell, ratio_number))

# Relaxation from a ring, compared with the Boltzmann equation.
times = np.array([0, 2, 5, 10, 20, 80])
relax = simulate(400, 1, 150, 80, 80)
boltzmann = boltzmann_transient(relax.initial, times)
fd_energy = fermi_energy_mean(KT)
# Sampling, finite N and the energy bins limit this comparison.
assert np.max(abs(relax.trace[times] - boltzmann)) < 0.03 * KT
assert abs(relax.trace[-1] - fd_energy) < 0.03 * KT

# Stationary ensembles for different cell sizes and electron numbers.
runs = []
for number, capacity in ((40, 0.25), (40, 1), (40, 4), (80, 4)):
    model = cell_model(number, capacity)
    run = simulate(number, capacity, 250, 400, 200)
    assert abs(run.energy - model.energy) < 4.5 * run.error + 0.001 * KT
    assert np.max(abs(run.counts - model.counts)) < 0.03 * max(1, capacity)
    assert run.largest <= ceil(capacity)
    runs.append((number, capacity, model, run))
coarse_model, coarse_run = runs[2][2:]
assert fd_energy - coarse_run.energy > 10 * coarse_run.error
central_f = coarse_model.counts[0] / 4
local_peak = central_f / coarse_model.z[0]
span = 0.1 * E_F / KT
low_expected = local_peak * (-np.expm1(-span)) / span
assert coarse_model.width > sqrt(0.1) * K_F
assert coarse_run.low > 1 and abs(coarse_run.low - low_expected) < 0.05

# Counts held fixed during a sweep no longer enforce the capacity.
frozen = simulate(40, 4, 100, 40, 40, live=False)
assert frozen.largest > 4

# Capacity scan, and larger N at unchanged cell size.
scan = {m: cell_model(400, m).energy - fd_energy
        for m in (0.25, 0.5, 1, 1.5, 2, 4)}
assert min(scan, key=lambda m: abs(scan[m])) == 1
same_cell = cell_model(1600, 16).energy - fd_energy
same_cell_limit = cell_model(1600, 16, canonical=False).energy - fd_energy
assert abs(same_cell - same_cell_limit) < abs(scan[4] - same_cell_limit)
assert abs(same_cell_limit) > 0.5 * abs(scan[4])

print(f"mass ratio {MASS_RATIO}; E_F {E_F} eV; kT {KT} eV; W {WINDOW} eV")
print(f"temperature {KT * const.e / const.k:.1f} K")
print(f"k_F {K_F:.5f} 1/angstrom")
print(f"sheet density {K_F**2 / (2 * pi):.4e} 1/angstrom^2")
print(f"chemical potential {KT * log(np.expm1(E_F / KT)):.5f} eV")
print(f"f(0) {-np.expm1(-E_F / KT):.5f}")
print(f"Fermi-Dirac mean energy {fd_energy:.6f} eV")
print(f"Maxwell-Boltzmann mean energy {KT:.6f} eV")
print(f"small chain: largest count error {chain_error:.1e}")
print(f"small chain M=2.5, N=4: overfull probability {overfull:.4f}")
print("bias ratios, finite-cell sum / leading formula:")
for y, first, second in bias_checks:
    print(f" E_F/kT={y:.1f}: cell {first:.4f}, number {second:.4f}")
print("relaxation N=400, M=1, 150 ensembles; energies in eV:")
for t, value in zip(times, boltzmann):
    print(f" t={t:2d}/Gamma: MC {relax.trace[t]:.5f}, Boltzmann {value:.5f}")
print("stationary runs: 250 ensembles, 400 sweeps, first 200 dropped")
for number, capacity, model, run in runs:
    print(f" N={number}, M={capacity}: side {model.width:.5f} 1/angstrom")
    print(f"  MC {run.energy:.6f} +/- {run.error:.6f} eV; "
          f"canonical {model.energy:.6f} eV")
    if capacity >= 1:
        lead = cell_bias(model.width, KT) + number_bias(number, KT)
        print(f"  bias: canonical {model.energy - fd_energy:.6f} eV; "
              f"leading {lead:.6f} eV")
print(f"N=40, M=4: central cell occupancy {central_f:.4f}")
print(f"N=40, M=4: local occupancy at k=0 {local_peak:.4f}")
print(f"N=40, M=4, E<0.1 E_F: MC occupancy {coarse_run.low:.4f}, "
      f"formula {low_expected:.4f}")
print(f"N=40, M=4: largest count live {coarse_run.largest}, "
      f"frozen {frozen.largest}")
print("canonical energy minus Fermi-Dirac, N=400:")
for capacity, bias in scan.items():
    print(f" M={capacity}: {bias:.6f} eV")
print(f"same cell as N=400, M=4 but N=1600, M=16: {same_cell:.6f} eV")
print(f"same cell, number correction removed: {same_cell_limit:.6f} eV")
print("tests ok")
```

It prints:

```
mass ratio 0.2; E_F 0.05 eV; kT 0.025 eV; W 0.075 eV
temperature 290.1 K
k_F 0.05123 1/angstrom
sheet density 4.1773e-04 1/angstrom^2
chemical potential 0.04636 eV
f(0) 0.86466
Fermi-Dirac mean energy 0.040174 eV
Maxwell-Boltzmann mean energy 0.025000 eV
small chain: largest count error 4.4e-16
small chain M=2.5, N=4: overfull probability 0.2198
bias ratios, finite-cell sum / leading formula:
 E_F/kT=2.0: cell 0.9997, number 0.9990
 E_F/kT=6.0: cell 0.9989, number 0.9979
relaxation N=400, M=1, 150 ensembles; energies in eV:
 t= 0/Gamma: MC 0.09914, Boltzmann 0.09915
 t= 2/Gamma: MC 0.08571, Boltzmann 0.08568
 t= 5/Gamma: MC 0.07177, Boltzmann 0.07162
 t=10/Gamma: MC 0.05771, Boltzmann 0.05751
 t=20/Gamma: MC 0.04575, Boltzmann 0.04561
 t=80/Gamma: MC 0.04024, Boltzmann 0.04019
stationary runs: 250 ensembles, 400 sweeps, first 200 dropped
 N=40, M=0.25: side 0.00718 1/angstrom
  MC 0.028220 +/- 0.000068 eV; canonical 0.028183 eV
 N=40, M=1: side 0.01436 1/angstrom
  MC 0.039250 +/- 0.000069 eV; canonical 0.039142 eV
  bias: canonical -0.001031 eV; leading -0.001074 eV
 N=40, M=4: side 0.02872 1/angstrom
  MC 0.036982 +/- 0.000084 eV; canonical 0.036987 eV
  bias: canonical -0.003187 eV; leading -0.003652 eV
 N=80, M=4: side 0.02030 1/angstrom
  MC 0.038460 +/- 0.000053 eV; canonical 0.038488 eV
  bias: canonical -0.001685 eV; leading -0.001826 eV
N=40, M=4: central cell occupancy 0.7968
N=40, M=4: local occupancy at k=0 1.1712
N=40, M=4, E<0.1 E_F: MC occupancy 1.0558, formula 1.0615
N=40, M=4: largest count live 4, frozen 7
canonical energy minus Fermi-Dirac, N=400:
 M=0.25: -0.011887 eV
 M=0.5: -0.008268 eV
 M=1: -0.000107 eV
 M=1.5: -0.002852 eV
 M=2: -0.000192 eV
 M=4: -0.000359 eV
same cell as N=400, M=4 but N=1600, M=16: -0.000343 eV
same cell, number correction removed: -0.000338 eV
tests ok
```
